# Deming Regression for the Effective Work Function from Flat-Band Data: a program that tests the result

```python
"""
Deming regression of flat-band voltage against equivalent oxide thickness (EOT).

Result under test: for V_fb = alpha + beta*xi, with independent Gaussian errors
in the measured EOT x (sigma_x) and in the measured voltage y (sigma_y),
ordinary least squares (OLS) has mean slope lambda*beta with lambda < 1 and mean
intercept alpha + beta*(1-lambda)*mean(xi). Deming regression with
delta = sigma_y^2/sigma_x^2 recovers beta (as a median, and for large samples).
alpha = (effective work function - silicon work function)/q,
beta = -q*N/eps_ox, N = charge number density at the Si/SiO2 interface.
Lengths in nm, voltages in V, sheet densities in cm^-2, bulk densities in cm^-3.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import least_squares

rng = np.random.default_rng(12345)
q, eps0 = const.e, const.epsilon_0
K_OX, K_HK = 3.9, 20.0


def sheet_volts(density_cm2, eot_nm):
    """Voltage across an EOT caused by a sheet charge, in V."""
    return q * density_cm2 * 1e4 * eot_nm * 1e-9 / (K_OX * eps0)


def moments(x, y):
    """Means and sample (co)variances along the last axis."""
    m = x.shape[-1] - 1
    xm, ym = x.mean(-1), y.mean(-1)
    dx, dy = x - xm[..., None], y - ym[..., None]
    return (xm, ym, (dx * dx).sum(-1) / m, (dy * dy).sum(-1) / m,
            (dx * dy).sum(-1) / m)


def deming_slope(sxx, syy, sxy, delta):
    """Root with the sign of sxy, written without cancellation."""
    d = syy - delta * sxx
    big = np.abs(d) + np.hypot(d, 2 * np.sqrt(delta) * sxy)
    return np.where(d >= 0, big / (2 * sxy), 2 * delta * sxy / big)


def mean_attenuation(tau, m):
    """Exact mean OLS slope divided by the true slope, m = n-1."""
    f = lambda w: w ** (m / 2 - 1) * np.exp(-tau * (1 - w) / 2)
    return tau / 2 * quad(f, 0, 1, epsabs=1e-13, limit=200)[0]


# ---- example parameters (rough regime of TiN/HfO2/SiO2/p-Si) ----
n = 40
m = n - 1
xi = np.linspace(1.0, 2.2, n)
sigma_x, sigma_y = 0.15, 0.010
n_fix, ewf = 2e12, 4.60
t_hk = 2.5
eot_hk = t_hk * K_OX / K_HK
chi_si, gap_si, nv_300, n_acc = 4.05, 1.12, 3e19, 1e17


def silicon_work_function(temp=300.0, doping=n_acc):
    """Boltzmann statistics, full ionization, rough linear gap narrowing."""
    kt = const.k * temp / q
    nv = nv_300 * (temp / 300) ** 1.5
    gap = gap_si - 0.25e-3 * (temp - 300)
    return chi_si + gap - kt * np.log(nv / doping)


phi_s = silicon_work_function()
kt = const.k * 300 / q
alpha = ewf - phi_s
beta = -sheet_volts(n_fix, 1.0)
delta = (sigma_y / sigma_x) ** 2
xbar = xi.mean()
T = ((xi - xbar) ** 2).sum()
S = T / m
tau = T / sigma_x ** 2
lam = mean_attenuation(tau, m)
lam_large = S / (S + sigma_x ** 2)


# ---- flat-band electrostatics: discretized Poisson equation ----
def poisson_gate_shift(t_il, n_i, n_h, rho, cells=50):
    """Gate potential for zero field in silicon; rho fills the interlayer."""
    h = np.r_[np.full(cells, t_il / cells), np.full(cells, t_hk / cells)]
    k = np.r_[np.full(cells, K_OX), np.full(cells, K_HK)]
    c = k * eps0 / (h * 1e-9)
    size = 2 * cells + 1
    charge = np.zeros(size)
    charge[:cells + 1] = q * rho * 1e6 * h[0] * 1e-9
    charge[0] /= 2
    charge[cells] /= 2
    charge[0] += q * n_i * 1e4
    charge[cells] += q * n_h * 1e4
    A, rhs = np.zeros((size, size)), np.zeros(size)
    A[0, 0] = 1.0
    for i in range(size - 1):
        A[i + 1, i] += c[i]
        A[i + 1, i + 1] -= c[i]
        if i > 0:
            A[i + 1, i] += c[i - 1]
            A[i + 1, i - 1] -= c[i - 1]
        rhs[i + 1] = charge[i]
    return np.linalg.solve(A, rhs)[-1]


n_hk, rho_bulk = 1e12, 1e18


def bulk_shift(t):
    return -sheet_volts(rho_bulk * 1e-7, (t ** 2 - eot_hk ** 2) / 2)


for t in (1.0, 1.6, 2.2):
    formula = beta * t - sheet_volts(n_hk, eot_hk) + bulk_shift(t)
    direct = poisson_gate_shift(t - eot_hk, n_fix, n_hk, rho_bulk)
    assert abs(direct - formula) < 1e-8
    plain = poisson_gate_shift(t - eot_hk, n_fix, 0, 0)
    assert abs(plain - beta * t) < 1e-8

# ---- one synthetic data set: closed form against direct minimization ----
x1 = xi + sigma_x * rng.standard_normal(n)
y1 = alpha + beta * xi + sigma_y * rng.standard_normal(n)
xm, ym, sxx, syy, sxy = moments(x1, y1)
b_o = sxy / sxx
a_o = ym - b_o * xm
b_d = float(deming_slope(sxx, syy, sxy, delta))
a_d = ym - b_d * xm


def all_residuals(p):
    return np.r_[(y1 - p[0] - p[1] * p[2:]) / sigma_y, (x1 - p[2:]) / sigma_x]


best = least_squares(all_residuals, np.r_[a_o, b_o, x1], jac="3-point",
                     ftol=1e-14, xtol=1e-14, gtol=1e-12)
assert abs(best.x[1] - b_d) < 1e-6 and abs(best.x[0] - a_d) < 2e-6


def profile(b):
    return m * (syy - 2 * b * sxy + b * b * sxx) / (sigma_y**2 + b*b*sigma_x**2)


chi2_1 = profile(b_d)
assert abs(2 * best.cost - chi2_1) < 1e-6 * chi2_1
scan = profile(np.sqrt(delta) * np.tan(np.linspace(-1.5707, 1.5707, 20001)))
assert scan.min() >= chi2_1 * (1 - 1e-10)
assert scan.max() <= profile(-delta / b_d) * (1 + 1e-10)
assert abs(deming_slope(sxx, syy, sxy, 1e12) / b_o - 1) < 1e-8
assert abs(deming_slope(sxx, syy, sxy, 1e-14) / (syy / sxy) - 1) < 1e-8

# ---- many synthetic data sets ----
trials = 40000
u = sigma_x * rng.standard_normal((trials, n))
v = sigma_y * rng.standard_normal((trials, n))
X, Y = xi + u, alpha + beta * xi + v
XM, YM, SXX, SYY, SXY = moments(X, Y)
BO = SXY / SXX
BD = deming_slope(SXX, SYY, SXY, delta)
AO, AD = YM - BO * XM, YM - BD * XM
root_n = np.sqrt(trials)
bias_formula = beta * (1 - lam) * xbar
assert 0 < lam < 1
assert abs(BO.mean() - lam * beta) < 5 * BO.std() / root_n
assert abs(AO.mean() - alpha - bias_formula) < 5 * AO.std() / root_n
assert np.all(np.abs(BO) <= np.abs(BD) * (1 + 1e-12))

var_r = sigma_y ** 2 + beta ** 2 * sigma_x ** 2
se_b = np.sqrt(var_r / T + m * sigma_x ** 2 * sigma_y ** 2 / T ** 2)
se_a = np.sqrt(var_r / n + xbar ** 2 * se_b ** 2)
# sampling error of a median is about 1.253 standard deviations / sqrt(trials)
assert abs(np.median(BD) - beta) < 5 * 1.2533 * se_b / root_n
assert abs(np.median(AD) - alpha) < 1e-3
# first-order variance formulas: per-cent corrections are expected
assert abs(BD.std() / se_b - 1) < 0.04
assert abs(AD.std() / se_a - 1) < 0.04
CHI2 = m * (SYY - 2*BD*SXY + BD**2*SXX) / (sigma_y**2 + BD**2*sigma_x**2)
assert abs(CHI2.mean() - (n - 2)) < 0.4
rmse_o = np.sqrt(np.mean((AO - alpha) ** 2))
rmse_d = np.sqrt(np.mean((AD - alpha) ** 2))
closer = np.mean(np.abs(AD - alpha) < np.abs(AO - alpha))

# ---- large-sample limits ----
big_n = 400000
xl = np.linspace(1.0, 2.2, big_n)
S_l = xl.var()
ml = moments(xl + sigma_x * rng.standard_normal(big_n),
             alpha + beta * xl + sigma_y * rng.standard_normal(big_n))
tol_l = 5 * np.sqrt(var_r / (big_n * S_l)) * 1.1
assert abs(ml[4] / ml[2] - beta * S_l / (S_l + sigma_x ** 2)) < tol_l
assert abs(deming_slope(ml[2], ml[3], ml[4], delta) - beta) < tol_l

# ---- very noisy five-point case: exact attenuation and heavy tail ----
x5 = np.linspace(-1, 1, 5)
draws = 400000
m5 = moments(x5 + rng.standard_normal((draws, 5)),
             x5 + rng.standard_normal((draws, 5)))
slopes5 = m5[4] / m5[2]
lam5 = mean_attenuation((x5 ** 2).sum(), 4)
assert abs(slopes5.mean() - lam5) < 5 * slopes5.std() / np.sqrt(draws)
d5 = np.abs(deming_slope(m5[2], m5[3], m5[4], 1.0))
tail_ratio = np.mean(d5 > 20) / np.mean(d5 > 40)
assert abs(tail_ratio - 2) < 0.15

# ---- limits of use: wrong delta, correlated errors, Berkson scatter ----
pxx, pyy, pxy = S + sigma_x**2, beta**2 * S + sigma_y**2, beta * S
b_hi = float(deming_slope(pxx, pyy, pxy, 2 * delta))
b_lo = float(deming_slope(pxx, pyy, pxy, delta / 2))
for factor, predicted in ((2, b_hi), (0.5, b_lo)):
    seen = np.median(deming_slope(SXX, SYY, SXY, factor * delta))
    assert abs(seen / predicted - 1) < 0.01
corr = 0.3
b_corr = float(deming_slope(pxx, pyy, pxy + corr * sigma_x * sigma_y, delta))
vc = corr * sigma_y / sigma_x * u + np.sqrt(1 - corr ** 2) * v
mc = moments(X, alpha + beta * xi + vc)
seen = np.median(deming_slope(mc[2], mc[3], mc[4], delta))
assert abs(seen / b_corr - 1) < 0.006

XB = np.broadcast_to(xi, u.shape)
mb = moments(XB, alpha + beta * (xi + u) + v)
BBO = mb[4] / mb[2]
BBD = deming_slope(mb[2], mb[3], mb[4], delta)
assert abs(BBO.mean() - beta) < 5 * BBO.std() / root_n
b_berk = float(deming_slope(S, beta**2*(S+sigma_x**2)+sigma_y**2, pxy, delta))
assert abs(np.median(BBD) / b_berk - 1) < 0.02
assert abs(b_berk) > 1.05 * abs(beta)

# ---- omitted physics, as shifts of the extracted work function in meV ----
eot_offset = 0.3
leak_j, area, r_series, decade = 1.0, 1e-4, 100.0, 0.2
leak_drop = -leak_j * area * r_series * 10 ** (-(xi - xi[0]) / decade)
g = 4 * n_acc / nv_300 * np.exp(0.045 / kt)
ionized = (-1 + np.sqrt(1 + 4 * g)) / (2 * g)
omitted = {
    "EOT offset +0.3 nm": np.polyfit(xi + eot_offset, alpha + beta*xi, 1)[1]
    - alpha,
    "high-k interface charge 1e12 cm^-2": -sheet_volts(n_hk, eot_hk),
    "interlayer bulk charge 1e18 cm^-3": np.polyfit(xi, bulk_shift(xi), 1)[1],
    "tunnel current x series resistance": np.polyfit(xi, leak_drop, 1)[1],
    "doping 20% above assumed": phi_s - silicon_work_function(300, 1.2*n_acc),
    "incomplete ionization (45 meV level)": -kt * np.log(ionized),
    "degeneracy of holes": -kt * n_acc / (np.sqrt(8) * nv_300),
    "chuck 10 K warmer": phi_s - silicon_work_function(310),
}
largest = max(omitted, key=lambda name: abs(omitted[name]))

# ---- printed numbers ----
print(f"capacitors n = {n}, EOT {xi[0]:.1f} to {xi[-1]:.1f} nm")
print(f"mean EOT = {xbar:.3f} nm, variance S = {S:.5f} nm^2")
print(f"sigma_x = {sigma_x:.2f} nm, sigma_y = {1e3*sigma_y:.0f} mV")
print(f"delta = {delta:.6f} V^2/nm^2")
print(f"high-k: {t_hk} nm, k = {K_HK:.0f}, EOT part = {eot_hk:.4f} nm")
print(f"Si: chi {chi_si} eV, gap {gap_si} eV, Nv {nv_300:.0e} cm^-3")
print(f"acceptors {n_acc:.0e} cm^-3, T = 300 K, kT = {1e3*kt:.2f} meV")
print(f"silicon work function = {phi_s:.4f} eV")
print(f"true: EWF {ewf:.3f} eV, interface charge {n_fix:.1e} cm^-2")
print(f"true: alpha = {alpha:.4f} V, beta = {beta:.5f} V/nm")
print("-- one data set --")
print(f"mean x = {xm:.5f} nm, mean y = {ym:.6f} V")
print(f"Sxx = {sxx:.6f} nm^2, Syy = {syy:.8f} V^2")
print(f"Sxy = {sxy:.7f} V nm")
print(f"OLS: slope {b_o:.5f} V/nm, intercept {a_o:.4f} V")
print(f"Deming: slope {b_d:.5f} V/nm, intercept {a_d:.4f} V")
print(f"EWF: OLS {a_o+phi_s:.4f} eV, Deming {a_d+phi_s:.4f} eV")
print(f"charge: OLS {-b_o/sheet_volts(1,1):.3e} cm^-2")
print(f"charge: Deming {-b_d/sheet_volts(1,1):.3e} cm^-2")
print(f"Deming weighted residual sum = {chi2_1:.2f} (n-2 = {n-2})")
print(f"-- {trials} data sets --")
print(f"tau = {tau:.2f}, exact lambda = {lam:.5f}")
print(f"large-sample lambda = {lam_large:.5f}")
print(f"OLS mean slope / beta = {BO.mean()/beta:.5f}")
print(f"OLS EWF bias: formula {1e3*bias_formula:.2f} meV")
print(f"OLS EWF bias: simulated {1e3*(AO.mean()-alpha):.2f} meV")
print(f"Deming median slope / beta = {np.median(BD)/beta:.5f}")
print(f"Deming median EWF error = {1e3*(np.median(AD)-alpha):.2f} meV")
print(f"Deming slope spread: formula {1e3*se_b:.2f} mV/nm")
print(f"Deming slope spread: simulated {1e3*BD.std():.2f} mV/nm")
print(f"Deming EWF spread: formula {1e3*se_a:.2f} meV")
print(f"Deming EWF spread: simulated {1e3*AD.std():.2f} meV")
print(f"EWF rms error: OLS {1e3*rmse_o:.2f}, Deming {1e3*rmse_d:.2f} meV")
print(f"fraction with Deming EWF closer = {closer:.3f}")
print(f"mean weighted residual sum = {CHI2.mean():.2f}")
print(f"noisy n=5: lambda exact {lam5:.4f}, simulated {slopes5.mean():.4f}")
print(f"noisy n=5: P(|b|>20)/P(|b|>40) = {tail_ratio:.3f}")
print("-- limits of use, Deming EWF shift --")
print(f"delta twice too large: {-1e3*(b_hi-beta)*xbar:.2f} meV")
print(f"delta half as large: {-1e3*(b_lo-beta)*xbar:.2f} meV")
print(f"error correlation +{corr}: {-1e3*(b_corr-beta)*xbar:.2f} meV")
print(f"Berkson: OLS mean slope / beta = {BBO.mean()/beta:.4f}")
print(f"Berkson: Deming median slope / beta = {np.median(BBD)/beta:.4f}")
print(f"Berkson: Deming EWF shift {-1e3*(b_berk-beta)*xbar:.2f} meV")
print("-- omitted physics, shift of extracted EWF --")
for name, shift in omitted.items():
    print(f"{name}: {1e3*shift:+.2f} meV")
print(f"leak inputs: {leak_j} A/cm^2, {area} cm^2, {r_series:.0f} ohm")
print(f"leak falls tenfold per {decade} nm of EOT")
print(f"largest omission: {largest}")
print(f"oxide field at flat band = {abs(beta)*10:.3f} MV/cm")
print(f"fraction of rough 10 MV/cm breakdown = {abs(beta):.3f}")
print("every check passed")
```

Printed output:

```
capacitors n = 40, EOT 1.0 to 2.2 nm
mean EOT = 1.600 nm, variance S = 0.12939 nm^2
sigma_x = 0.15 nm, sigma_y = 10 mV
delta = 0.004444 V^2/nm^2
high-k: 2.5 nm, k = 20, EOT part = 0.4875 nm
Si: chi 4.05 eV, gap 1.12 eV, Nv 3e+19 cm^-3
acceptors 1e+17 cm^-3, T = 300 K, kT = 25.85 meV
silicon work function = 5.0225 eV
true: EWF 4.600 eV, interface charge 2.0e+12 cm^-2
true: alpha = -0.4225 V, beta = -0.09280 V/nm
-- one data set --
mean x = 1.60459 nm, mean y = -0.572105 V
Sxx = 0.163280 nm^2, Syy = 0.00129878 V^2
Sxy = -0.0129347 V nm
OLS: slope -0.07922 V/nm, intercept -0.4450 V
Deming: slope -0.09240 V/nm, intercept -0.4238 V
EWF: OLS 4.5776 eV, Deming 4.5987 eV
charge: OLS 1.707e+12 cm^-2
charge: Deming 1.992e+12 cm^-2
Deming weighted residual sum = 40.39 (n-2 = 38)
-- 40000 data sets --
tau = 224.27, exact lambda = 0.85744
large-sample lambda = 0.85187
OLS mean slope / beta = 0.85680
OLS EWF bias: formula -21.17 meV
OLS EWF bias: simulated -21.25 meV
Deming median slope / beta = 0.99921
Deming median EWF error = -0.06 meV
Deming slope spread: formula 7.85 mV/nm
Deming slope spread: simulated 7.90 mV/nm
Deming EWF spread: formula 12.85 meV
Deming EWF spread: simulated 12.95 meV
EWF rms error: OLS 23.57, Deming 12.96 meV
fraction with Deming EWF closer = 0.823
mean weighted residual sum = 37.96
noisy n=5: lambda exact 0.4292, simulated 0.4291
noisy n=5: P(|b|>20)/P(|b|>40) = 1.977
-- limits of use, Deming EWF shift --
delta twice too large: -6.41 meV
delta half as large: 5.33 meV
error correlation +0.3: 1.85 meV
Berkson: OLS mean slope / beta = 1.0004
Berkson: Deming median slope / beta = 1.1791
Berkson: Deming EWF shift 27.26 meV
-- omitted physics, shift of extracted EWF --
EOT offset +0.3 nm: +27.84 meV
high-k interface charge 1e12 cm^-2: -22.62 meV
interlayer bulk charge 1e18 cm^-3: +6.20 meV
tunnel current x series resistance: -6.45 meV
doping 20% above assumed: -4.71 meV
incomplete ionization (45 meV level): +1.77 meV
degeneracy of holes: -0.03 meV
chuck 10 K warmer: +8.73 meV
leak inputs: 1.0 A/cm^2, 0.0001 cm^2, 100 ohm
leak falls tenfold per 0.2 nm of EOT
largest omission: EOT offset +0.3 nm
oxide field at flat band = 0.928 MV/cm
fraction of rough 10 MV/cm breakdown = 0.093
every check passed
```
